Why unequal trap frequencies enter the forward-to-reverse multiphonon rate ratio

**Question**

I am modelling hole capture by an oxide trap with two parabolic energy curves along one configuration coordinate. The initial state i is the neutral defect plus a hole in the silicon. The final state f has the hole on the defect. The vibrational frequencies ω_i and ω_f differ.

An exercise asks me to show that the classical ratio of forward to reverse rates contains ω_i/ω_f besides the Boltzmann factor of the two minimum energies. I don't see where it comes from. Both transitions pass through the same crossing point, so their barriers differ by E_f − E_i. With one common prefactor I get

k_if/k_fi = exp[−(E_f − E_i)/kT]

and nothing else. Doesn't detailed balance demand just that? And if the frequency factor is real, does it matter for a trap about 1 nm inside SiO₂?

**Answer**

Your barriers are right. The common prefactor is the error: each rate is an average over the thermal distribution of its own starting well, and wells of different stiffness have distributions of different width.

**The rates**

Use a mass-weighted coordinate Q, so that the kinetic energy is P²/2 in both states, and write

V_i(Q) = E_i + ½ω_i²Q²

V_f(Q) = E_f + ½ω_f²(Q − Q₀)².

Three assumptions enter. The nuclei are classical. They reach thermal equilibrium in the starting well before each transition. The electronic coupling W is weak enough for the golden rule.

Q and P do not change during the electronic jump. The kinetic energy therefore cancels from energy conservation, which leaves V_i(Q) = V_f(Q). Averaging the golden rule over the initial well gives

k_if = (2π/ħ) (1/Z_i) ∫dQ |W(Q)|² exp[−V_i(Q)/kT] δ(V_i − V_f)

Z_i = ∫dQ exp[−V_i(Q)/kT].

The integral over P is the same in numerator and denominator and has dropped out. The reverse rate is

k_fi = (2π/ħ) (1/Z_f) ∫dQ |W(Q)|² exp[−V_f(Q)/kT] δ(V_i − V_f).

The coupling is the same because the matrix elements for the two directions are complex conjugates. The delta function is even in its argument.

**The ratio**

The delta function selects points where V_i = V_f. At such points the two Boltzmann factors are equal, so the two integrals are equal, however many crossings there are and however W depends on Q. Dividing,

k_if/k_fi = Z_f/Z_i.

For s = i or f, a shift of the origin and the Gaussian integral give

Z_s = exp(−E_s/kT) ∫dy exp(−ω_s²y²/2kT) = exp(−E_s/kT) √(2πkT)/ω_s.

The factor √(2πkT) cancels, and

k_if/k_fi = (ω_i/ω_f) exp[−(E_f − E_i)/kT].

This is detailed balance. In equilibrium the populations of the two wells stand in the ratio of their partition functions, not of the Boltzmann factors of their lowest points. A softer final well offers more room in Q and is favoured by the entropy difference k ln(ω_i/ω_f).

**Where your argument lost the factor**

Let ΔE = E_f − E_i, x = Q/Q₀, Λ_i = ½ω_i²Q₀² and Λ_f = ½ω_f²Q₀². The crossing condition is

Λ_i x² = ΔE + Λ_f(1 − x)²,

or, after expanding the square,

(Λ_i − Λ_f)x² + 2Λ_f x − (ΔE + Λ_f) = 0.

The barriers are B_if = Λ_i x² and B_fi = Λ_f(1 − x)², so B_if − B_fi = ΔE, as you said. To evaluate the delta function we need the slope difference

d(V_i − V_f)/dQ = ω_i²Q − ω_f²(Q − Q₀) = (2/Q₀)[Λ_i x + Λ_f(1 − x)].

For constant W, using 1/Z_i = ω_i exp(E_i/kT)/√(2πkT) and ω_iQ₀ = √(2Λ_i),

k_if = (2π/ħ)|W|² √(Λ_i/4πkT) Σ exp(−B_if/kT)/|Λ_i x + Λ_f(1 − x)|,

where the sum runs over the real crossings. The reverse rate has √Λ_f and B_fi instead, with the same denominator. The prefactors are therefore in the ratio √(Λ_i/Λ_f) = ω_i/ω_f.

If the frequencies are equal, Λ_i = Λ_f = Λ, the quadratic term vanishes and x = (Λ + ΔE)/2Λ. Then B_if = (Λ + ΔE)²/4Λ, and your ratio is correct.

If the quadratic has no real root, both classical rates vanish and their ratio is undefined. If the curves just touch, the slope difference is zero and this rate expression diverges.

**Numbers for an oxide trap**

Take round model values: ħω_i = 60 meV, ħω_f = 40 meV, Λ_f = 0.80 eV and T = 400 K, so kT = 34.47 meV. Then Λ_i = (60/40)² × 0.80 = 1.80 eV.

Let the trap lie 1.0 nm deep in a field of 5.0 MV/cm = 0.50 V/nm, with ΔE = 0.60 eV at zero field. Under negative gate bias the field points from the silicon into the oxide and lowers the energy of the trapped positive charge:

ΔE = 0.60 − 0.50 × 1.0 = 0.10 eV.

The crossing condition becomes x² + 1.6x − 0.9 = 0, with roots x = 0.441 and x = −2.041. The second has a barrier of 7.5 eV and is irrelevant here. The first gives

B_if = 1.80 × 0.441² = 0.350 eV

B_fi = 0.80 × 0.559² = 0.250 eV.

With W = 10 μeV the rates are k_if = 61 s⁻¹ and k_fi = 740 s⁻¹. Both scale with |W|², which is a free choice here; their ratio does not depend on it:

k_if/k_fi = 1.5 × exp(−0.100/0.03447) = 1.5 × 0.0550 = 0.082.

As a test that does not use the crossing formula, I replaced the delta function by a Gaussian of rms width 0.02 kT and averaged over each well separately. This also gave 0.082.

For this single pair of states, the final-state occupation k_if/(k_if + k_fi) is 7.6 %, against 5.2 % without the frequency factor. The rates are equal at

ΔE = kT ln(ω_i/ω_f) = 34.47 × ln 1.5 = 14 meV,

which means 5.86 MV/cm instead of 6.00 MV/cm, with depth, zero-field energy and the hole level in the silicon held fixed.

For classical nuclei, temperature separates the two factors. If ΔE and the frequencies do not depend on temperature, a plot of ln(k_if/k_fi) against 1/kT has slope −ΔE and intercept ln(ω_i/ω_f). The Gaussian-window averages at 300 and 400 K extrapolate to a factor of 1.50.

**More than one vibrational mode**

For several modes, replace ω_s² by a force-constant matrix K_s. The argument about the crossing is unchanged, and the Gaussian integral gives Z_s ∝ exp(−E_s/kT)/√(det K_s). Hence

k_if/k_fi = √(det K_i/det K_f) exp(−ΔE/kT).

The prefactor is the product of all initial frequencies over the product of all final ones, even if the normal axes rotate. This could outweigh the contribution of the main mode: ten further modes, each 5 % softer in the final state, would contribute (1/0.95)¹⁰ = 1.67.

**Quantum nuclei**

In the golden rule for vibrational levels, each resonant pair of levels has equal total energies and the same squared matrix element in both directions. The ratio is again Z_f/Z_i, now with Z_s = exp(−E_s/kT)/[2 sinh(ħω_s/2kT)]:

k_if/k_fi = [sinh(ħω_i/2kT)/sinh(ħω_f/2kT)] exp(−ΔE/kT).

For ħω ≪ kT, sinh y ≈ y restores ω_i/ω_f. At 400 K the factor is 1.61 instead of 1.5, and the ratio is 0.088. The factor now depends on temperature, so a straight line through ln(k_if/k_fi) at 300 and 400 K has slope −0.095 eV instead of −0.100 eV and extrapolates to a factor of 1.38, not 1.5.

The individual rates change more. Sums over the oscillator states give a forward rate 1.50 times and a reverse rate 1.40 times the classical one. These figures are averages over ΔE with 30 meV rms, because one undamped mode has resonances only at discrete values of ΔE, 20 meV apart in this example. The value ΔE = 0.10 eV lies midway between two of them, so the ratio 0.088 presupposes levels broadened by a thermal environment. At a formal temperature of 2400 K the averaged forward rate is within 1 % of the classical one, although single resonances with ΔE between −0.03 and 0.23 eV range from 0.66 to 1.30 times the classical value, and those further out spread more widely.

**From one hole level to the silicon hole gas**

The ratio above refers to one hole state that is occupied before capture and empty before emission. For a hole of energy ε above the subband edge, E_i = E₀ + ε. In equilibrium its occupation p obeys p/(1 − p) = exp[−(ε − μ)/kT], where μ is the hole chemical potential. Multiplying this by the rate ratio gives

p k_if = (ω_i/ω_f) exp[−(E_f − E₀ − μ)/kT] (1 − p) k_fi.

The factor in front of (1 − p)k_fi does not depend on ε, so the same relation holds after summing over the levels.

Suppose that all the oxide field lines start on holes in one subband of mass 0.5 mₑ. The sheet density is then 1.1 × 10¹³ cm⁻² and μ = 43 meV, which multiplies the ratio by exp(μ/kT) = 3.5. If the neutral defect has a closed shell and spin is conserved, holes of both spins can be captured, while the charged defect can emit only the spin it holds. That gives another factor of 2. With E_f − E₀ = 0.10 eV the ratio becomes

0.082 × 3.47 × 2 = 0.57,

and the occupation is 0.57/1.57, or about 36 %. In this one-subband model, level filling and spin together matter more than the frequency ratio. A real hole layer at 400 K also fills higher subbands, which lowers μ. Self-consistent estimates with parabolic bands give a filling factor of about 2.2 when the higher subbands of the same band are included, about 1.7 when light and split-off holes are added, and about 0.7 if the heavy-hole density-of-states mass is 1 mₑ. The 36 % is therefore an upper-end figure, and in a real layer filling and spin together may be no larger than the frequency ratio.

**How far to trust this for a real oxide**

As far as I can judge, phonon energies of tens of meV, a relaxation energy of order 1 eV and a depth of 1 nm are in the rough range used for hole traps in SiO₂ gate oxides. The field is half of a rough breakdown field of 10 MV/cm, and the creation of new defects under such stress is left out.

The example keeps the hole level in the silicon fixed as the field changes. In a real hole layer, confinement at the interface raises that level by roughly 0.3 eV at 5 MV/cm and lowers ΔE by the same amount. This shifts the equal-rate field far more than the frequency factor does, so the fields quoted above illustrate the model and do not predict a device.

Traps in an amorphous oxide do not share one depth or one ΔE. At fixed zero-field energy, a depth change of 0.1 nm alters ΔE by 0.05 eV and the ratio by a factor of 4.3. An uncertainty of that size hides a frequency factor of 1.5 if only one ratio is known.

Two other approximations hardly affect the ratio. Replacing the final well by a Morse well 5 eV deep with the same curvature changes it by 0.35 %. The individual rates are more sensitive: each changes by a factor of about 3, downwards if the steep side of the Morse well faces the crossing and upwards if the shallow side does. The Landau–Zener exponent at the rms nuclear speed is 4 × 10⁻⁸, so weak coupling is well satisfied for the chosen W.

Exchange with the gate would break the two-state balance. For a 3 nm oxide with a flat 4.5 eV hole barrier and a tunnelling mass of 0.4 mₑ, I estimate gate emission at about 0.15 % of emission to the silicon if the gate side has no thermal barrier and the electronic prefactors are equal. This is an order of magnitude and not an upper bound, although the output labels it an upper estimate: it leaves out the sum over gate levels and the dependence of the tunnel barrier on the field and on the energy of the emitted hole. These terms are large and partly cancel. The field alone raises the estimate to about 3 %. Placing the hole at the barrier-free gate level, 1.7 eV lower, then brings it to about 0.01 %. A sum over levels with equal densities of states on both sides gives 0.4 to 0.5 %. It also rises steeply as the oxide gets thinner, by a factor of about 4 for each 0.1 nm. At 2.5 nm the same estimate makes gate emission comparable with emission to the silicon, and the two-state balance can no longer be used.

The remaining figures are in the numerical output below.

Table of computed values

```
temperature 400 K, kT 34.47 meV
phonon energies i, f: 60, 40 meV
relaxation energy on final curve 0.80 eV
relaxation energy on initial curve 1.80 eV
zero-field minimum difference 0.60 eV
oxide field 5.0 MV/cm, trap depth 1.0 nm
minimum difference E_f-E_i at field 0.100 eV
coupling W 10 micro-eV
displacement Q0 2.045 angstrom sqrt(u)
thermal rms width i 0.200 A sqrt(u)
thermal rms width f 0.300 A sqrt(u)
lower crossing Q/Q0 0.4410
upper crossing Q/Q0 -2.0410
upper crossing barrier 7.50 eV
forward barrier 0.3500 eV
reverse barrier 0.2500 eV
classical forward rate 6.101e+01 1/s
classical reverse rate 7.400e+02 1/s
frequency ratio 1.500
Boltzmann factor alone 0.05496
forward/reverse ratio 0.08244
ratio from energy-window average 0.08245
intercept factor from 300 and 400 K 1.5001
final-state occupation 7.62 %
occupation without frequencies 5.21 %
equal-rate minimum difference 13.98 meV
equal-rate field 5.860 MV/cm
equal-rate field without frequencies 6.000 MV/cm
two-crossing test: ratio 0.90989, formula 0.90980
two-mode test: ratio 1.29705, formula 1.29579
quantum frequency factor at 400 K 1.6051
quantum forward/reverse ratio 0.08822
rms smoothing of quantum lines 30 meV
smoothed quantum/classical forward rate 1.500
smoothed quantum/classical reverse rate 1.398
single lines, 400 K: 1.415-1.573
quantum frequency factor at 2400 K 1.5029
smoothed quantum/classical at 2400 K 1.0049
single lines, 2400 K: 0.662-1.298
hole mass assumed 0.5 m_e
hole sheet density 1.08e+13 1/cm2
hole chemical potential above subband 42.9 meV
level-filling factor 3.47
band-summed ratio, no spin factor 0.2859
spin factor 2
ratio with filling and spin 0.5717
further modes: 10, each softer by 5 %
factor from further modes 1.670
Morse depth assumed 5.0 eV
anharmonic change of ratio 0.35 %
Landau-Zener exponent at rms speed 4.3e-08
depth error 0.1 nm changes ratio by 4.27x
oxide thickness assumed 3.0 nm
hole barrier 4.5 eV, oxide mass 0.4 m_e
gate/channel emission, upper estimate 1.5e-03
rough breakdown field 10 MV/cm
field/breakdown field 0.50
```
